# Plasmon and Transverse-Mode Dispersion in a Relativistic Electron Gas: a numerical check

```python
"""Long-wavelength modes of a degenerate relativistic electron gas (RPA).

Result under test, Hartree atomic units, leading order in wp/EF:
    longitudinal  w^2 = wp^2 + (3/5) vF^2 q^2
    transverse    w^2 = wp^2 + (c^2 + vF^2/5) q^2
beta = kF/c, eta = sqrt(1+beta^2), vF = c beta/eta, EF = eta c^2,
n = kF^3/(3 pi^2), wp^2 = 4 pi n/eta; q wave number, w frequency.
The independent road is quadrature of the full Dirac matter response,
including transitions to negative-energy states (Pauli-blocked pairs).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

C = 1.0 / const.fine_structure
HARTREE_KEV = const.physical_constants["Hartree energy in eV"][0] / 1000
K_NODES, K_WEIGHTS = np.polynomial.legendre.leggauss(60)
MU_NODES, MU_WEIGHTS = np.polynomial.legendre.leggauss(24)


def gas(beta):
    """Return kF, eta, vF, EF, n, wp."""
    kf, eta = C * beta, np.sqrt(1 + beta**2)
    n = kf**3 / (3 * np.pi**2)
    return kf, eta, C * beta / eta, eta * C**2, n, np.sqrt(4 * np.pi * n / eta)


def weights_and_energies(k, mu, q):
    """Spin-summed weights for positive (in) and negative (out) final states."""
    e1 = np.sqrt(C**2 * k**2 + C**4)
    e2 = np.sqrt(C**2 * (k**2 + 2 * k * q * mu + q**2) + C**4)
    product = e1 * e2
    overlap = C**2 * (k**2 + k * q * mu) + C**4
    # rationalised difference avoids loss of digits at small q
    dens_out = (C**4 * k**2 * q**2 * (1 - mu**2) + C**6 * q**2) / (
        product * (product + overlap))
    along = (C**2 * k * mu * (k * mu + q) + C**4) / product
    gap_in = C**2 * (2 * k * q * mu + q**2) / (e1 + e2)
    return (2 - dens_out, dens_out, C**2 * (1 - along), C**2 * (1 + along),
            gap_in, -(e1 + e2))


def dirac_response(q, w2, kf):
    """4 pi chi: density, transverse intraband, transverse interband."""
    k = (0.5 * kf * (1 + K_NODES))[:, None]
    mu = MU_NODES[None, :]
    measure = 0.5 * kf * K_WEIGHTS[:, None] * MU_WEIGHTS * k**2 / np.pi
    d_in, d_out, t_in, t_out, g_in, g_out = weights_and_energies(k, mu, q)
    r_in = 2 * g_in / (w2 - g_in**2)
    r_out = 2 * g_out / (w2 - g_out**2)
    return (np.sum(measure * (d_in * r_in + d_out * r_out)),
            np.sum(measure * t_in * r_in), np.sum(measure * t_out * r_out))


def kinetic_factors(x):
    """Fermi-surface factors F_L and F_T at x = q vF/w."""
    log = np.log1p(x) - np.log1p(-x)
    return (3 / x**2 * (log / (2 * x) - 1),
            1.5 / x**2 * (1 - (1 - x**2) * log / (2 * x)))


def dirac_mode(q, beta, kind, coupling=1.0):
    """Squared mode frequency; coupling multiplies e^2."""
    kf, wp = gas(beta)[0], gas(beta)[5]
    w2 = coupling * wp**2 + (C**2 * q**2 if kind == "T" else 0)
    for _ in range(60):
        dens, intra, inter = dirac_response(q, w2, kf)
        if kind == "L":
            w2 = coupling * w2 * dens / q**2
        else:
            w2 = C**2 * q**2 + coupling * (intra + inter)
    return w2


def kinetic_mode(q, beta, kind):
    vf, wp = gas(beta)[2], gas(beta)[5]
    w2 = wp**2 + (C**2 * q**2 if kind == "T" else 0)
    for _ in range(80):
        f_l, f_t = kinetic_factors(q * vf / np.sqrt(w2))
        w2 = wp**2 * f_l if kind == "L" else C**2 * q**2 + wp**2 * f_t
    return w2


def gap_and_slope(beta, kind, coupling=1.0):
    """w^2 at q=0 and d(w^2)/d(q^2), by three-point extrapolation."""
    step = 3e-4 * coupling * (gas(beta)[5] / C)**2
    w2 = np.array([dirac_mode(np.sqrt(j * step), beta, kind, coupling)
                   for j in (1, 2, 3)])
    return w2 @ [3, -3, 1], w2 @ [-2.5, 4, -1.5] / step


def law_slope(beta, kind):
    vf = gas(beta)[2]
    return 0.6 * vf**2 if kind == "L" else C**2 + vf**2 / 5


def pair_shift(beta):
    """Leading relative shift of w^2(q=0) from blocked pairs."""
    eta = np.sqrt(1 + beta**2)
    return (2 / 3 * (np.arcsinh(beta) - beta / eta)
            + beta**3 / (9 * eta**3)) / (np.pi * C)


# Spin-summed weights against explicit Dirac eigenvectors.
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]], complex)]
alpha = [np.kron(pauli[0], s) for s in pauli]
mass_matrix = np.kron(pauli[2], np.eye(2))


def spinors(k):
    h = C * sum(k[i] * alpha[i] for i in range(3)) + C**2 * mass_matrix
    vectors = np.linalg.eigh(h)[1]
    return vectors[:, 2:], vectors[:, :2]


k_vec, q_test = np.array([50.0, -80.0, 60.0]), 70.0
k_len = np.linalg.norm(k_vec)
formula = weights_and_energies(k_len, k_vec[2] / k_len, q_test)
start = spinors(k_vec)[0]
for band, final in enumerate(spinors(k_vec + np.array([0, 0, q_test]))):
    density = np.sum(abs(final.conj().T @ start)**2)
    current = C**2 * np.mean([np.sum(abs(final.conj().T @ a @ start)**2)
                              for a in alpha[:2]])
    assert abs(density - formula[band]) < 1e-10
    assert abs(current / formula[2 + band] - 1) < 1e-10

# Products of occupations cancel: one extra filled level sees all levels.
rng = np.random.default_rng(4)
levels = np.array([-3.0, -2.2, -1.5, 1.1, 1.9, 2.7])
strength = rng.random((6, 6))
strength = strength + strength.T


def level_response(filled, w):
    total = 0.0
    for a in filled:
        for b in set(range(6)) - set(filled):
            d = levels[b] - levels[a]
            total += strength[a, b] * (1 / (w - d) - 1 / (w + d))
    return total


difference = level_response([0, 1, 2, 3], 0.3) - level_response([0, 1, 2], 0.3)
gaps = levels - levels[3]
assert abs(difference - np.sum(strength[3] * 2 * gaps / (0.09 - gaps**2))) < 1e-12

# Angular averages and their series.
for x in (0.3, 0.8):
    avg_l = quad(lambda m: 0.5 * x * m / (1 - x * m), -1, 1)[0] * 3 / x**2
    avg_t = quad(lambda m: 0.75 * (1 - m * m) / (1 - x * m), -1, 1)[0]
    assert np.allclose(kinetic_factors(x), (avg_l, avg_t), rtol=1e-10)
X = sp.symbols("x", positive=True)
LOG = sp.series(sp.log(1 + X) - sp.log(1 - X), X, 0, 9).removeO()
series_l = sp.expand(3 / X**2 * (LOG / (2 * X) - 1))
series_t = sp.expand(sp.Rational(3, 2) / X**2 * (1 - (1 - X**2) * LOG / (2 * X)))
coef_l = [series_l.coeff(X, j) for j in (0, 2, 4)]
coef_t = [series_t.coeff(X, j) for j in (0, 2, 4)]
assert coef_l == [1, sp.Rational(3, 5), sp.Rational(3, 7)]
assert coef_t == [1, sp.Rational(1, 5), sp.Rational(3, 35)]

# Full Dirac response at low frequency against the kinetic functions.
for beta in (0.5, 1.0, 3.0):
    kf, eta, vf, ef, n, wp = gas(beta)
    w, x = 3e-4 * ef, 0.5
    q = x * w / vf
    dens, intra, inter = dirac_response(q, w**2, kf)
    f_l, f_t = kinetic_factors(x)
    assert abs(dens * w**2 / (q * wp)**2 - f_l) < 1e-5
    assert abs(inter / wp**2 - 1) < 1e-5
    assert abs(intra / wp**2 - (f_t - 1)) < 1e-5

# Gap and slopes from the full Dirac modes; errors must scale with coupling.
slope_rows = []
for beta in (0.1, 1.0, 3.0):
    kf, eta, vf, ef, n, wp = gas(beta)
    small = (wp / ef)**2
    assert abs(small / (4 * (vf / C)**3 / (3 * np.pi * C)) - 1) < 1e-12
    for kind in "LT":
        gap2, slope = gap_and_slope(beta, kind)
        weak_slope = gap_and_slope(beta, kind, 0.25)[1]
        error = (slope - law_slope(beta, kind)) / C**2
        weak_error = (weak_slope - law_slope(beta, kind)) / C**2
        assert abs(gap2 / wp**2 - 1 - pair_shift(beta)) < 0.05 * pair_shift(beta)
        assert abs(error) < 3 * small
        assert abs(error - 4 * weak_error) < 0.05 * small
        slope_rows.append((beta, kind, law_slope(beta, kind) / C**2,
                           slope / C**2, error, weak_error))

# Next coefficients in y = (q vF/wp)^2 from the kinetic modes.
kf, eta, vf, ef, n, wp = gas(1.0)
y = 1e-3
q = np.sqrt(y) * wp / vf
next_l = 12 / 175
next_t = 3 / 35 - ((C / vf)**2 + 0.2) / 5
for kind, expected in (("L", next_l), ("T", next_t)):
    linear = 1 + law_slope(1.0, kind) / vf**2 * y
    found = (kinetic_mode(q, 1.0, kind) / wp**2 - linear) / y**2
    assert abs(found - expected) < 2e-3

# Renormalised vacuum polarisation at q=0: unblocked pairs, w=0 value removed.
ratio2 = (wp / C**2)**2
vacuum = quad(lambda s: s**2 * (1 + 2 * s**2 / 3) / (1 + s**2)**2.5
              * ratio2 / (4 * (1 + s**2) - ratio2), 0, np.inf)[0] / (np.pi * C)
assert abs(vacuum / (ratio2 / (15 * np.pi * C)) - 1) < 1e-3

print("Model gas, Hartree atomic units unless stated")
print(f"speed of light c = {C:.6f} a.u.")
print(f"beta = {kf / C:.4f}, eta = {eta:.6f} (dimensionless)")
print(f"Fermi wave number kF = {kf:.4f} 1/bohr")
print(f"density n = {n:.6e} 1/bohr^3")
print(f"density parameter rs = {(3 / (4 * np.pi * n))**(1 / 3):.6f} bohr")
print(f"Fermi velocity vF = {vf:.4f} a.u., vF/c = {vf / C:.6f}")
print(f"Fermi energy with rest energy EF = {ef:.2f} hartree")
print(f"plasma frequency wp = {wp:.3f} hartree = {wp * HARTREE_KEV:.4f} keV")
print(f"wp/c = {wp / C:.5f} 1/bohr")
print(f"(wp/EF)^2 = {(wp / ef)**2:.4e} (dimensionless)")
print(f"longitudinal slope (3/5)vF^2 = {law_slope(1.0, 'L'):.2f} a.u.")
print(f"transverse slope c^2+vF^2/5 = {law_slope(1.0, 'T'):.2f} a.u.")
print(f"next coefficients in y: L {next_l:.6f}, T {next_t:.6f}")
print(f"pair shift P of squared gap = {pair_shift(1.0):.4e} (relative)")
print(f"vacuum polarisation at wp = {vacuum:.3e} (dimensionless)")
print("Slopes d(w^2)/d(q^2) in units of c^2; errors = Dirac - law")
print("beta mode law Dirac error error_at_quarter_coupling")
for beta, kind, law, full, error, weak_error in slope_rows:
    print(f"{beta:.1f} {kind} {law:.7f} {full:.7f} {error:.3e} {weak_error:.3e}")
print("Mode frequencies w/wp at beta = 1 (dimensionless)")
print("cq/wp mode q2_law kinetic Dirac")
for ratio in (0.1, 0.3, 0.5, 1.0):
    q = ratio * wp / C
    for kind in "LT":
        law = np.sqrt(1 + law_slope(1.0, kind) * q**2 / wp**2)
        kinetic = np.sqrt(kinetic_mode(q, 1.0, kind)) / wp
        full = np.sqrt(dirac_mode(q, 1.0, kind)) / wp
        print(f"{ratio:.1f} {kind} {law:.6f} {kinetic:.6f} {full:.6f}")
print("no test failed")
```

Output:

```
Model gas, Hartree atomic units unless stated
speed of light c = 137.035999 a.u.
beta = 1.0000, eta = 1.414214 (dimensionless)
Fermi wave number kF = 137.0360 1/bohr
density n = 8.691265e+04 1/bohr^3
density parameter rs = 0.014005 bohr
Fermi velocity vF = 96.8991 a.u., vF/c = 0.707107
Fermi energy with rest energy EF = 26557.33 hartree
plasma frequency wp = 878.798 hartree = 23.9133 keV
wp/c = 6.41290 1/bohr
(wp/EF)^2 = 1.0950e-03 (dimensionless)
longitudinal slope (3/5)vF^2 = 5633.66 a.u.
transverse slope c^2+vF^2/5 = 20656.75 a.u.
next coefficients in y: L 0.068571, T -0.354286
pair shift P of squared gap = 3.6111e-04 (relative)
vacuum polarisation at wp = 3.392e-07 (dimensionless)
Slopes d(w^2)/d(q^2) in units of c^2; errors = Dirac - law
beta mode law Dirac error error_at_quarter_coupling
0.1 L 0.0059406 0.0059391 -1.517e-06 -3.780e-07
0.1 T 1.0019802 1.0019794 -7.617e-07 -1.919e-07
1.0 L 0.3000000 0.2996164 -3.836e-04 -9.584e-05
1.0 T 1.1000000 1.0997807 -2.193e-04 -5.485e-05
3.0 L 0.5400000 0.5393886 -6.114e-04 -1.522e-04
3.0 T 1.1800000 1.1795761 -4.239e-04 -1.060e-04
Mode frequencies w/wp at beta = 1 (dimensionless)
cq/wp mode q2_law kinetic Dirac
0.1 L 1.001499 1.001500 1.001678
0.1 T 1.005485 1.005481 1.005659
0.3 L 1.013410 1.013478 1.013640
0.3 T 1.048332 1.048018 1.048182
0.5 L 1.036822 1.037333 1.037462
0.5 T 1.129159 1.127189 1.127329
1.0 L 1.140175 1.147343 1.147365
1.0 T 1.449138 1.433375 1.433457
no test failed
```
